# Energy lost in charging a Debye capacitor by a linear ramp: a program that tests the result

```python
# Result under test: a Debye capacitor charged by a linear voltage ramp and
# then held at the final voltage until relaxed dissipates
#   W = dC V^2 (tau/T) [1 - (tau/T)(1 - exp(-T/tau))].
# dC: relaxing capacitance, tau: its relaxation time at fixed voltage,
# T: ramp duration, V: final voltage, C_inf: instantaneous capacitance.
# Working units: ps, fF, V, hence fC, fJ, kOhm; lengths in nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, trapezoid, quad


def loss_formula(ramp, tau, dC, V):
    x = ramp / tau
    return dC * V**2 * (1 + np.expm1(-x) / x) / x


def hold_formula(ramp, tau, dC, V):
    x = ramp / tau
    return 0.5 * dC * V**2 * (np.expm1(-x) / x)**2


def simulate(ramp, tau, dC, C_inf, v0, v1, hold):
    """Integrate the circuit; return heat in ramp, total heat, source work."""
    R = tau / dC
    slope = (v1 - v0) / ramp

    def rhs(t, y, start, rate):
        v = start + rate * t
        i = (v - y[0] / dC) / R
        return [i, R * i * i, v * (i + C_inf * rate)]

    opts = dict(method="DOP853", rtol=1e-10, atol=1e-14)
    a = solve_ivp(rhs, (0, ramp), [dC * v0, 0, 0], args=(v0, slope), **opts)
    b = solve_ivp(rhs, (0, hold), a.y[:, -1], args=(v1, 0.0), **opts)
    assert a.success and b.success
    return a.y[1, -1], b.y[1, -1], b.y[2, -1]


# Example parameters (round, illustrative values for a moist low-k film)
spacing, height, width, length = 50.0, 100.0, 50.0, 1.0e4
k_inf, k_relax = 2.8, 0.2
tau, ramp, V = 50.0, 20.0, 0.8
temp, temp_hot, activation = 300.0, 378.0, 0.20
eps0 = sc.epsilon_0 * 1e6                      # fF per nm
C_inf = eps0 * k_inf * height * length / spacing
dC = eps0 * k_relax * height * length / spacing
C_s = C_inf + dC
W = loss_formula(ramp, tau, dC, V)

# Circuit integration against the formula, by heat and by energy balance
for x in (0.05, 0.4, 3.0, 30.0):
    T = x * tau
    h_ramp, h_all, work = simulate(T, tau, dC, C_inf, 0.0, V, 25 * tau)
    target = loss_formula(T, tau, dC, V)
    assert abs(h_all / target - 1) < 1e-6
    assert abs((work - 0.5 * C_s * V**2) / target - 1) < 1e-5
    assert abs((h_all - h_ramp) / hold_formula(T, tau, dC, V) - 1) < 1e-5
    if x == 0.05:
        assert abs(h_all / (0.5 * dC * V**2 * (1 - x / 3)) - 1) < 5e-4
    if x == 30.0:
        assert abs(h_all / (dC * V**2 * (1 - 1 / x) / x) - 1) < 1e-6

heat_ramp, heat_all, work = simulate(ramp, tau, dC, C_inf, 0.0, V, 25 * tau)
_, heat_down, _ = simulate(ramp, tau, dC, C_inf, V, 0.0, 25 * tau)
assert abs(heat_down / W - 1) < 1e-6
_, heat_short, _ = simulate(ramp, tau, dC, C_inf, 0.0, V, tau)
missed = hold_formula(ramp, tau, dC, V) * np.exp(-2.0)
assert abs(heat_short / (W - missed) - 1) < 1e-6

# Isolated plates: voltage decay time measured from the circuit equation
tau_q = tau * C_inf / C_s
Q = C_inf * V
sol = solve_ivp(lambda t, q: ((Q - q) / C_inf - q / dC) * dC / tau,
                (0, 30.0), [0.0], rtol=1e-11, atol=1e-15)
v_end = (Q - sol.y[0, -1]) / C_inf
tau_seen = -30.0 / np.log((v_end - Q / C_s) / (V - Q / C_s))
assert abs(tau_seen / tau_q - 1) < 1e-6

# Loss spectrum integral, for one relaxation time and for a broad spread
y = np.concatenate([np.geomspace(1e-9, 1, 5000),
                    np.linspace(1, 3000, 300001)[1:]])   # omega * ramp


def spectral_loss(taus, weights):
    C_loss = np.zeros_like(y)
    for t_j, w_j in zip(taus, weights):
        z = y * t_j / ramp
        C_loss += w_j * dC * z / (1 + z * z)
    return V**2 / np.pi * trapezoid(C_loss / y * np.sinc(y / (2*np.pi))**2, y)


assert abs(spectral_loss([tau], [1.0]) / W - 1) < 1e-4
decades = np.linspace(-5, 5, 81)               # standard deviation: 1 decade
weights = np.exp(-0.5 * decades**2)
weights /= weights.sum()
taus = tau * 10**decades
W_broad = np.sum(weights * loss_formula(ramp, taus, dC, V))
assert abs(spectral_loss(taus, weights) / W_broad - 1) < 1e-4


# Fringing: boundary elements for a conductor and its mirror image at x = 0
def pair_capacitance(points):
    """Capacitance per length over permittivity; points: closed outline."""
    p, q = points, np.roll(points, -1, axis=0)
    seg = np.linalg.norm(q - p, axis=1)
    mid = 0.5 * (p + q)
    nodes, wts = np.polynomial.legendre.leggauss(8)
    own = np.zeros((len(p), len(p)))
    image = np.zeros_like(own)
    for s, w in zip(nodes, wts):
        r = mid + 0.5 * s * (q - p)
        dy = mid[:, None, 1] - r[None, :, 1]
        own += 0.5*w*seg * np.log(np.hypot(mid[:, None, 0] - r[None, :, 0], dy))
        image += 0.5*w*seg * np.log(np.hypot(mid[:, None, 0] + r[None, :, 0], dy))
    np.fill_diagonal(own, seg * (np.log(seg / 2) - 1))
    sigma = np.linalg.solve((image - own) / (2 * np.pi), np.full(len(p), 0.5))
    return np.sum(sigma * seg)


angle = np.linspace(0, 2 * np.pi, 240, endpoint=False)
circle = np.column_stack([55 + 30 * np.cos(angle), 30 * np.sin(angle)])
assert abs(pair_capacitance(circle) / (np.pi / np.arccosh(55 / 30)) - 1) < 5e-3
a, b = spacing / 2, spacing / 2 + width
nw, nh = int(width), int(height)
xs, ys = np.linspace(a, b, nw + 1), np.linspace(0, height, nh + 1)
outline = np.concatenate([
    np.column_stack([xs[:-1], np.zeros(nw)]),
    np.column_stack([np.full(nh, b), ys[:-1]]),
    np.column_stack([xs[:0:-1], np.full(nw, height)]),
    np.column_stack([np.full(nh, a), ys[:0:-1]])])
fringe = pair_capacitance(outline) / (height / spacing)
assert fringe > 1

# Heat in the two copper lines, driven and grounded at the same end.
# dC is taken to charge at once; for the example's short ramp this
# overstates the heat by roughly a tenth.
rho = 4.0                                      # microohm cm, rough, narrow line
R_line = rho * 1e-8 * (length * 1e-9) / (width * height * 1e-18) / 1e3
W_metal = 2 * R_line / 3 * (C_s * V)**2 / ramp
n = 40
r_k = np.full(n, 2 * R_line / n)
r_k[0] /= 2


def ladder(t, s, start, rate):
    i = -np.diff(np.concatenate([[start + rate * t], s[:-1]])) / r_k
    dv = (i - np.append(i[1:], 0.0)) * n / C_s
    return np.append(dv, np.sum(r_k * i * i))


opts = dict(method="Radau", rtol=1e-6, atol=1e-10)
up = solve_ivp(ladder, (0, ramp), np.zeros(n + 1), args=(0.0, V/ramp), **opts)
end = solve_ivp(ladder, (0, 1.0), up.y[:, -1], args=(V, 0.0), **opts)
assert up.success and end.success
assert abs(end.y[-1, -1] / W_metal - 1) < 0.02   # finite RC/T and ladder size

# Temperature of use: activated relaxation time, dipole strength ~ 1/temp,
# with the film's water content assumed unchanged
kB_eV = sc.k / sc.e
tau_hot = tau * np.exp(activation / kB_eV * (1 / temp_hot - 1 / temp))
W_hot = loss_formula(ramp, tau_hot, dC * temp / temp_hot, V)

# Free dipoles: reversible heat and saturation from the orientation integral
field = V / spacing                            # V/nm
dipole = 2.0 * 1e-21 / sc.c                    # 2 debye, rough, in C m
arg = dipole * field * 1e9 / (sc.k * temp)
Z = quad(lambda c: 0.5 * np.exp(arg * c), -1, 1, epsabs=1e-14)[0]
mean = quad(lambda c: 0.5 * c * np.exp(arg * c), -1, 1, epsabs=1e-14)[0] / Z
heat_rev = arg * mean - np.log(Z)              # heat released over kB temp
assert abs(heat_rev / (0.5 * arg * mean) - 1) < 1e-3
saturation = 1 - mean / (arg / 3)

# Leakage during one half cycle, and distance from breakdown
half_cycle, J_leak, E_break = 500.0, 1e-9, 5.0
W_leak = J_leak * (length * height * 1e-14) * V * half_cycle * 1e-12 * 1e18
hold = half_cycle - ramp
left = hold_formula(ramp, tau, dC, V) * np.exp(-2 * hold / tau) / W

aJ = 1e3
print(f"spacing, height, width: {spacing:.0f}, {height:.0f}, {width:.0f} nm")
print(f"line length: {length/1e3:.0f} um")
print(f"permittivity, fast and relaxing: {k_inf:.1f}, {k_relax:.1f}")
print(f"tau, ramp T: {tau:.0f}, {ramp:.0f} ps; T/tau = {ramp/tau:.2f}")
print(f"voltage V: {V:.2f} V; temperature: {temp:.0f} K")
print(f"C_inf: {C_inf:.4f} fF")
print(f"dC: {dC:.5f} fF")
print(f"branch resistance R = tau/dC: {tau/dC/1e3:.3f} MOhm")
print(f"exp(-T/tau): {np.exp(-ramp/tau):.5f}")
print(f"W/(dC V^2): {W/(dC*V**2):.4f}")
print(f"sudden-step loss dC V^2/2: {0.5*dC*V**2*aJ:.3f} aJ")
print(f"loss during ramp (integrated): {heat_ramp*aJ:.3f} aJ")
print(f"loss during hold (integrated): {(heat_all-heat_ramp)*aJ:.3f} aJ")
print(f"total loss (integrated): {heat_all*aJ:.3f} aJ")
print(f"total loss (formula): {W*aJ:.3f} aJ = {W*1e-15/sc.e:.1f} eV")
print(f"share lost after the ramp: {100*(1-heat_ramp/heat_all):.1f} %")
print(f"source work: {work*aJ:.2f} aJ")
print(f"stored free energy C_s V^2/2: {0.5*C_s*V**2*aJ:.2f} aJ")
print(f"discharge loss (integrated): {heat_down*aJ:.3f} aJ")
print(f"loss with hold of one tau: {heat_short*aJ:.3f} aJ")
print(f"isolated-plate relaxation time: {tau_seen:.2f} ps")
for T in (5.0, 50.0, 200.0, 1000.0):
    print(f"loss for T = {T:.0f} ps: {loss_formula(T,tau,dC,V)*aJ:.3f} aJ")
print(f"half cycle: {half_cycle:.0f} ps; hold: {hold:.0f} ps")
print(f"fraction of W left after this hold: {left:.1e}")
print(f"mean dielectric heating at 1 GHz: {2*W*1e-15*1e9*1e9:.2f} nW")
print("neglected effects:")
print(f"fringing factor, isolated pair: {fringe:.2f}")
print(f"loss with fringing: {fringe*W*aJ:.1f} aJ")
print(f"copper resistivity (rough): {rho:.1f} uOhm cm")
print(f"resistance of one line: {R_line*1e3:.0f} Ohm")
print(f"heat in both lines (dC taken as instantaneous): {W_metal*aJ:.3f} aJ")
print(f"ratio to dielectric loss: {100*W_metal/W:.1f} %")
print(f"same ratio with fringing: {100*fringe*W_metal/W:.1f} %")
print(f"loss, tau spread of 1 decade (s.d.): {W_broad*aJ:.3f} aJ")
print(f"activation energy (rough): {activation:.2f} eV")
print(f"tau at {temp_hot:.0f} K: {tau_hot:.1f} ps")
print(f"loss at {temp_hot:.0f} K: {W_hot*aJ:.3f} aJ")
print(f"field: {10*field:.2f} MV/cm; breakdown (rough): {E_break:.0f} MV/cm")
print(f"leakage density (rough): {J_leak:.0e} A/cm2")
print(f"leakage heat per half cycle: {W_leak:.1e} aJ")
print(f"dipole energy over kB temp (2 debye): {arg:.4f}")
print(f"dipole saturation: {100*saturation:.4f} %")
print(f"reversible heat/(half dipole work): {heat_rev/(0.5*arg*mean):.4f}")
print("done: every assertion held")
```

It prints:

```
spacing, height, width: 50, 100, 50 nm
line length: 10 um
permittivity, fast and relaxing: 2.8, 0.2
tau, ramp T: 50, 20 ps; T/tau = 0.40
voltage V: 0.80 V; temperature: 300 K
C_inf: 0.4958 fF
dC: 0.03542 fF
branch resistance R = tau/dC: 1.412 MOhm
exp(-T/tau): 0.67032
W/(dC V^2): 0.4395
sudden-step loss dC V^2/2: 11.333 aJ
loss during ramp (integrated): 2.263 aJ
loss during hold (integrated): 7.699 aJ
total loss (integrated): 9.962 aJ
total loss (formula): 9.962 aJ = 62.2 eV
share lost after the ramp: 77.3 %
source work: 179.96 aJ
stored free energy C_s V^2/2: 170.00 aJ
discharge loss (integrated): 9.962 aJ
loss with hold of one tau: 8.920 aJ
isolated-plate relaxation time: 46.67 ps
loss for T = 5 ps: 10.965 aJ
loss for T = 50 ps: 8.339 aJ
loss for T = 200 ps: 4.276 aJ
loss for T = 1000 ps: 1.077 aJ
half cycle: 500 ps; hold: 480 ps
fraction of W left after this hold: 3.5e-09
mean dielectric heating at 1 GHz: 19.92 nW
neglected effects:
fringing factor, isolated pair: 1.94
loss with fringing: 19.3 aJ
copper resistivity (rough): 4.0 uOhm cm
resistance of one line: 80 Ohm
heat in both lines (dC taken as instantaneous): 0.482 aJ
ratio to dielectric loss: 4.8 %
same ratio with fringing: 9.4 %
loss, tau spread of 1 decade (s.d.): 8.426 aJ
activation energy (rough): 0.20 eV
tau at 378 K: 10.1 ps
loss at 378 K: 5.138 aJ
field: 0.16 MV/cm; breakdown (rough): 5 MV/cm
leakage density (rough): 1e-09 A/cm2
leakage heat per half cycle: 4.0e-09 aJ
dipole energy over kB temp (2 debye): 0.0258
dipole saturation: 0.0044 %
reversible heat/(half dipole work): 1.0000
done: every assertion held
```
